# Cation vacancies in aluminium oxynitride spinel from charge balance

## Problem

Aluminium oxynitride can take the spinel structure. Its cubic cell has 32 anion sites in a face-centred cubic (close-packed) arrangement. The cation sites, which need not all be filled, are one eighth of the tetrahedral holes between the anions and one half of the octahedral holes. Let $x$ be the number of nitride ions per cell. Assume that

- every anion site is filled, by $x$ ions $\mathrm{N^{3-}}$ and $32-x$ ions $\mathrm{O^{2-}}$;
- the only cations are $\mathrm{Al^{3+}}$, and they sit only on the spinel cation sites;
- the crystal is electrically neutral and has no surplus electrons or holes, whether free or trapped at defects.

**(a)** Count the cation sites and show that the cell has $V=(8-x)/3$ cation vacancies. Explain the sign and size of the slope $dV/dx$.

**(b)** For which $x$ does the result make sense? Which values allow a single neutral cell with whole numbers of ions? Show that $x=5$ gives $\mathrm{Al_{23}O_{27}N_5}$ with one vacancy, and that one vacancy requires $x=5$.

**(c)** Write the cell as a mixture of $\mathrm{Al_2O_3}$ and $\mathrm{AlN}$, and relate $x$ to the mole fraction $y$ of $\mathrm{AlN}$.

**(d)** For $x=5$ and a lattice parameter $a=0.795$ nm, find the vacancy concentration and the density. What would change if each vacancy were filled by a neutral aluminium atom?

**(e)** Extend the rule to a crystal with some empty anion sites, some $\mathrm{Mg^{2+}}$ on cation sites and some $\mathrm{Al^{3+}}$ in holes that are normally empty. How far does one per cent of each move $V$?

**(f)** Estimate how much net charge, spread evenly through a grain of radius $1000$ nm, the grain could carry without free electrons or holes, and the resulting error in $V$. Take a relative permittivity of 9 and a band gap of 6 eV.

## Solution

### (a) Sites, charges and vacancies

A close-packed array has two tetrahedral holes and one octahedral hole per anion. The 32 anions therefore provide 64 tetrahedral and 32 octahedral holes. The number of cation sites is

$$
\frac{64}{8}+\frac{32}{2}=8+16=24 .
$$

Charges are counted in units of the elementary charge $e$. They are formal charges: oxygen is assigned the two electrons, and nitrogen the three, that complete its outer shell, and aluminium gives up its three valence electrons. Real bonds in this material are partly covalent, so the charge actually found around an atom is smaller. The count survives this, because it is a count of electrons: the filled valence bands hold as many electrons as the completed anion shells, however the charge is shared in space.

The total negative charge has magnitude

$$
2(32-x)+3x=64-2x+3x=64+x .
$$

If there are $n$ aluminium ions, the positive charge is $3n$. Neutrality requires

$$
3n=64+x,\qquad\text{so}\qquad n=\frac{64+x}{3}.
$$

Vacancies are the cation sites left over:

$$
V=24-n=\frac{72-(64+x)}{3}=\frac{8-x}{3}.
$$

The 8 in the numerator is the charge mismatch of the pure oxide. With all 24 sites filled, the cations would supply $72$ positive charges, while 32 oxide ions supply only $64$ negative ones. Removing one $\mathrm{Al^{3+}}$ removes three positive charges, hence the division by 3.

The slope is $dV/dx=-1/3$. Replacing one oxide by one nitride adds one negative charge. Three such replacements add three, and one further $\mathrm{Al^{3+}}$ balances them by filling a vacancy. Nitrogen thus reduces the number of cation vacancies, although it does not sit on cation sites itself.

Charge balance fixes how many cation sites are empty. It does not say whether they are tetrahedral or octahedral, since removing an $\mathrm{Al^{3+}}$ from either kind changes the total charge by the same amount. That choice depends on energy and temperature.

### (b) Allowed compositions and the case $x=5$

Neither $x$ nor $V$ can be negative, so the rule applies for

$$
0\le x\le 8 .
$$

At $x=0$ the cell contains $64/3=21.333$ aluminium ions and 32 oxide ions, which is the ratio of $\mathrm{Al_2O_3}$, with $8/3=2.667$ vacancies. At $x=8$ it contains $\mathrm{Al_{24}O_{24}N_8}$, or eight units of $\mathrm{Al_3O_3N}$, and no vacancies. At $x=9$ even a full set of cations fails: the charge is $72-73=-1$ per cell. Some further positive charge would be needed, for instance aluminium in normally empty holes. These limits come from counting alone; they do not show that a spinel is stable over the whole interval.

Fractions are acceptable because $x$, $n$ and $V$ are averages over many cells. Three cells with $x=0$, for example, contain 64 aluminium ions and 8 vacancies between them. If one cell is to be neutral with whole numbers of ions, $64+x$ must be divisible by 3. Since $64=63+1$, this means that $x+1$ must be divisible by 3. Within the allowed interval the solutions are $x=2,5,8$, with $V=2,1,0$.

For $x=5$,

$$
n=\frac{64+5}{3}=23,\qquad 32-x=27,\qquad V=\frac{8-5}{3}=1 .
$$

The cell is therefore $\mathrm{Al_{23}O_{27}N_5}$ with one vacancy. Its charges are $3\times23=69$ positive and $2\times27+3\times5=69$ negative. Conversely, setting $V=1$ gives

$$
8-x=3,\qquad x=5,
$$

so under the stated assumptions no other nitrogen content gives an average of one vacancy per cell.

### (c) The cell as a mixture

Let the cell be made from $p$ units of $\mathrm{Al_2O_3}$ and $q$ units of $\mathrm{AlN}$. All the nitrogen comes from $\mathrm{AlN}$, so $q=x$. All the oxygen comes from $\mathrm{Al_2O_3}$, so $3p=32-x$. The aluminium content is then

$$
2p+q=\frac{2(32-x)}{3}+x=\frac{64-2x+3x}{3}=\frac{64+x}{3},
$$

which agrees with part (a). This is a second route to the same result: both ingredients are neutral, so any mixture of them is neutral, and filling 32 anion sites fixes the amount of aluminium.

The mole fraction of $\mathrm{AlN}$ is

$$
y=\frac{q}{p+q}=\frac{x}{(32-x)/3+x}=\frac{3x}{32+2x}.
$$

To invert this, multiply by the denominator and collect the terms in $x$:

$$
32y+2xy=3x,\qquad 32y=x(3-2y),\qquad x=\frac{32y}{3-2y}.
$$

At $x=5$, $p=27/3=9$ and $q=5$. The recipe is $9\,\mathrm{Al_2O_3}+5\,\mathrm{AlN}$, with $y=5/14=35.7\,\%$. This mole fraction is different from the fraction of anions that are nitride, $5/32$, because one unit of $\mathrm{Al_2O_3}$ brings three anions and one unit of $\mathrm{AlN}$ brings one.

### (d) Vacancy concentration and density

The cell volume is

$$
a^3=(0.795\ \mathrm{nm})^3=0.5025\ \mathrm{nm^3}.
$$

One vacancy per cell gives a concentration

$$
\frac{1}{0.5025\ \mathrm{nm^3}}=1.99\ \mathrm{nm^{-3}}=1.99\times10^{21}\ \mathrm{cm^{-3}} .
$$

One cation site in 24, or $4.2\,\%$, is empty. These vacancies are required by the composition. They are not created by heating, and they cannot all disappear on cooling while the composition, the structure and the assumptions above stay the same.

With atomic masses of 26.982, 15.999 and 14.007 g/mol for Al, O and N, the contents of a mole of cells have the mass

$$
M=23(26.982)+27(15.999)+5(14.007)=1122.6\ \mathrm{g/mol}.
$$

Dividing by the Avogadro constant $N_A$ and by the cell volume, with $1\ \mathrm{nm^3}=10^{-21}\ \mathrm{cm^3}$, gives

$$
\frac{M}{N_A a^3}
=\frac{1122.6\ \mathrm{g/mol}}
{(6.022\times10^{23}\ \mathrm{mol^{-1}})(0.5025\times10^{-21}\ \mathrm{cm^3})}
=3.71\ \mathrm{g/cm^3}.
$$

Suppose now that every vacancy is filled by a neutral aluminium atom, with $a$ and the anions held fixed. The density rises by the fraction $26.982/1122.6$, or $2.4\,\%$. Vacancies therefore leave a mark on the density, but a few per cent of pores in a ceramic would lower the density by a similar amount. To detect the vacancies in this way one needs a dense sample, or a separate measurement of its porosity.

The electronic change is larger. The 24 aluminium atoms bring $72$ valence electrons, while the anion shells accept $69$. Three electrons per cell are left over and must go into states above the filled valence bands, either in the conduction band or in defect levels in the gap. Filling the vacancies in this way keeps the crystal neutral but breaks the assumption of no free or trapped surplus electrons. This is why neutrality alone would not determine $V$: the filled-shell condition is needed as well.

### (e) Other defects

Per cell, let $w$ anion sites be empty, let $m$ cation sites hold $\mathrm{Mg^{2+}}$, and let $i$ $\mathrm{Al^{3+}}$ ions sit in holes that are normally empty. The symbol $x$ still counts the nitride ions present, so there are $32-x-w$ oxide ions. Let $n$ be the total number of aluminium ions, including the $i$ displaced ones. Neutrality reads

$$
3n+2m=2(32-x-w)+3x=64+x-2w,
$$

and therefore

$$
n=\frac{64+x-2w-2m}{3}.
$$

The spinel cation sites hold $n-i$ aluminium and $m$ magnesium ions. The number left empty is

$$
V=24-(n-i)-m
=\frac{72-64-x+2w+2m-3m}{3}+i
=\frac{8-x+2w-m}{3}+i .
$$

Each sign has a direct meaning. An empty anion site removes negative charge, so fewer cations are needed. Magnesium carries less charge than aluminium, so more cations are needed. A displaced aluminium ion leaves the charge unchanged but leaves an empty site behind. As a limiting case, $x=w=i=0$ and $m=8$ give $V=0$ and $n=16$: this is $\mathrm{Mg_8Al_{16}O_{32}}$, eight units of ordinary spinel $\mathrm{MgAl_2O_4}$.

Now take $x=5$ and introduce one defect at a time:

- With $1\,\%$ of the anion sites empty, $w=0.32$ and $V$ rises by $2(0.32)/3=0.213$.
- With magnesium on $1\,\%$ of the cation sites, $m=0.24$ and $V$ falls by $0.24/3=0.080$.
- With displaced aluminium equal to $1\,\%$ of the number of cation sites, $i=0.24$ and $V$ rises by $0.240$.

These levels are chosen for illustration. Since $V=1$ in the ideal cell, the changes are also fractions of the ideal value: 21, 8 and 24 per cent. A small defect fraction matters because it is taken of 32 or 24 sites, while the vacancy count is only one.

An error in composition acts in the same way. If the $\mathrm{AlN}$ content is one percentage point higher, $y=5/14+0.01$, the formula for $x$ in part (c) followed by $V=(8-x)/3$ lowers $V$ by $0.062$.

### (f) How well must neutrality hold?

Let each cell carry a small excess charge $\delta e$, spread evenly through a spherical grain of radius $R$. The charge density is $\rho=\delta e/a^3$. Write $\varepsilon=\varepsilon_r\varepsilon_0$ for the permittivity. Gauss's law at a distance $r<R$ from the centre gives

$$
4\pi r^2\varepsilon E=\frac{4\pi r^3}{3}\rho,
\qquad E=\frac{\rho r}{3\varepsilon}.
$$

The potential drop from centre to surface is

$$
\Delta\phi=\int_0^R\frac{\rho r}{3\varepsilon}\,dr
=\frac{\rho R^2}{6\varepsilon}
=\frac{\delta eR^2}{6\varepsilon_r\varepsilon_0a^3}.
$$

For $\delta=1$, $R=1000$ nm and $\varepsilon_r=9$, this is about $6.7\times10^5$ V. Once $e|\Delta\phi|$ exceeds the band gap, the conduction band edge in one part of the grain lies below the valence band edge in another. Electrons can then lower their energy by moving between the two, which creates free electrons and holes. In equilibrium, with a gap of 6 eV, the drop without such carriers is therefore limited to about 6 V (less in a hot grain, where thermal excitation creates carriers earlier), so

$$
|\delta|\lesssim\frac{6}{6.7\times10^5}\approx9\times10^{-6}.
$$

An excess $\delta$ changes the balance to $3n=64+x+\delta$, and so changes $V$ by $-\delta/3$. In equilibrium the error is at most about $3\times10^{-6}$ vacancies per cell in this estimate. Because $\Delta\phi$ grows as $R^2$, the limit on $\delta$ is looser in smaller grains: at a tenth of this radius it is a hundred times larger, which is still negligible beside the defects in part (e). At a radius of 10 nm the error would reach $0.03$ and could no longer be ignored. The limit assumes that electrons have time to reach equilibrium. The field just inside the surface is $2\Delta\phi/R$, or 12 MV/m for a 6 V drop at $R=1000$ nm and 120 MV/m at a tenth of that radius. At a 6 V drop an electron would have to tunnel across the whole radius, which is negligibly slow, so a cold grain can hold more charge. Tunnelling needs fields of several hundred MV/m. At 500 MV/m and $R=1000$ nm the drop is 250 V, $|\delta|\approx4\times10^{-4}$, and the error in $V$ is about $10^{-4}$, which is still negligible. The estimate also does not cover charge confined to the surface. If it is spread evenly over the sphere, such charge causes no potential drop inside the grain, so the argument above sets no limit on it; other processes, such as breakdown, do.

### The model and the real ceramic

The numbers in part (d) are meant for transparent aluminium oxynitride ceramic. The lattice parameter, permittivity and gap are rough typical values, and the density of about 3.7 g/cm³ is of the size expected for the dense material. The real spinel phase covers a range of compositions, so $\mathrm{Al_{23}O_{27}N_5}$ is a convenient reference composition within the model and not the necessary formula of every sample. The result is sensitive to two of the assumptions, the full anion lattice and the restriction of aluminium to the spinel sites: part (e) shows that a one per cent departure from either moves $V$ by more than a fifth of its ideal value.

Temperature does not appear in the charge balance. For a rough linear expansion coefficient of $7\times10^{-6}$ per kelvin, heating by 1000 K multiplies $a$ by $1.007$ and lowers the density by $2.1\,\%$. At fixed composition and with no new defects, the number of vacancies per cell stays the same. If heating changes the nitrogen content or creates the defects of part (e), the extended rule gives the new number, provided that there are still no surplus electrons or holes, free or trapped.

Numbers in the example were calculated in double precision.
